**Square-root saturation mobility for a power-law local mobility**

For local mobility $\mu(u)\propto u^\gamma$, where $u$ is the local overdrive, the square-root method returns $(1+\gamma/2)\mu(U)$, with $U$ the source-end overdrive. The program solves current continuity along the channel by finite volumes and differentiates the resulting currents numerically. It asserts the saturation factor and the linear-method factor $1+\gamma$ for $\gamma=-0.3$, 0, 0.4 and 1, together with the current formula and the overdrive profile. It also asserts the factor $(1+\gamma/2)^2$ for a gate-wide mobility, and the relation $\mu_{\rm sat}=\mu(U)^2/\mu_{\rm av}$ for a mobility that is not a power law, where $\mu_{\rm av}$ is the mean over channel potential, weighted by local charge. In the example with $\gamma=0.4$, a source-end mobility of 10.0 cm²/Vs is read as 12.0 cm²/Vs, while a straight-line fit to $\sqrt I$ still has $R^2=0.9992$. The ratio of current to transconductance recovers $\gamma=0.400$ and the threshold of 1.00 V. With rough inputs, the largest neglected effect asserted to be small is source contact resistance: a constant 10 Ω cm lowers the extracted mobility by 3.6% at a gate voltage of 11 V. That bound doesn't cover poorer contacts, which can cancel the 20% overestimate. The output also gives a rough estimate of the temperature rise if the substrate were glass, some 30 K at a gate voltage of 16 V.

## Check in Python

```python
"""
Result under test: in a saturated thin-film transistor whose local mobility is
mu(u) = MU_REF*(u/U_REF)**gamma, the square-root method
    mu_sat = (2 L/(W C)) * (d sqrt(I)/d V_G)**2
returns (1 + gamma/2) times the mobility at the source end.
u: local overdrive (gate voltage - threshold - channel potential), in V;
I: drain current, A; W, L: channel width and length, cm;
C: gate capacitance per area, F/cm^2; mobilities in cm^2/(V s).
Currents come from a finite-volume solution of current continuity.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

WIDTH, LENGTH = 100e-4, 20e-4            # cm
OXIDE_NM, EPS_OXIDE = 100.0, 3.9
CAP = EPS_OXIDE * const.epsilon_0 / (OXIDE_NM * 1e-9) * 1e-4   # F/cm^2
V_T, V_DRAIN = 1.0, 20.0                # V
GAMMA, MU_REF, U_REF = 0.4, 10.0, 10.0
V = 10.0                                # source-end overdrive of the example
TEMPERATURE = 300.0


def mobility(u, gamma=GAMMA):
    return MU_REF * (u / U_REF) ** gamma


def solve_channel(u_source, u_drain, mu_function, cells=800):
    """Newton solution of d/dx[mu(u) C u du/dx] = 0; returns I and u(x)."""
    s = np.linspace(0, 1, cells + 1)
    u = np.sqrt(u_source**2 * (1 - s) + u_drain**2 * s)
    eps = 1e-6

    def sheet(w):
        return CAP * w * mu_function(w)

    for _ in range(80):
        mid, drop = (u[:-1] + u[1:]) / 2, u[:-1] - u[1:]
        g = sheet(mid)
        slope = (sheet(mid * (1 + eps)) - sheet(mid * (1 - eps))) / (2 * eps * mid)
        flow = g * drop
        if np.ptp(flow) < 1e-9 * flow.mean():
            return WIDTH * flow.mean() * cells / LENGTH, u
        left, right = slope * drop / 2 + g, slope * drop / 2 - g
        band = np.zeros((3, cells - 1))
        band[0, 1:] = -right[1:-1]
        band[1] = right[:-1] - left[1:]
        band[2, :-1] = left[1:-1]
        step = solve_banded((1, 1), band, flow[1:] - flow[:-1])
        shrink = np.max(-step / u[1:-1])
        u[1:-1] += step * min(1.0, 0.8 / max(shrink, 1e-12))
    raise RuntimeError("channel solution did not converge")


def saturated_current(v, mu_function=mobility):
    return solve_channel(v, 0.0, mu_function)[0]


def derivative(function, v):
    h = 0.005 * v
    return (function(v + h) - function(v - h)) / (2 * h)


def square_root_mobility(current, v):
    root_slope = derivative(lambda w: np.sqrt(current(w)), v)
    return 2 * LENGTH / (WIDTH * CAP) * root_slope**2


def linear_mobility(v, gamma, v_d=0.02):
    def current(w):
        return solve_channel(w, w - v_d, lambda u: mobility(u, gamma), 100)[0]
    return LENGTH * derivative(current, v) / (WIDTH * CAP * v_d)


# Saturation and linear factors for mobility falling or rising with overdrive
print("gamma | mu_sat/mu_source solved | 1+gamma/2 | linear-method ratio")
for gamma in (-0.3, 0.0, 0.4, 1.0):
    def local_mu(u, g=gamma):
        return mobility(u, g)
    current_now, profile = solve_channel(V, 0.0, local_mu)
    formula = WIDTH * CAP * local_mu(V) * V**2 / (LENGTH * (gamma + 2))
    assert abs(current_now / formula - 1) < 2e-3      # finite cell size
    x = np.linspace(0, 1, len(profile))
    inner = x < 0.95
    expected = V * (1 - x[inner]) ** (1 / (gamma + 2))
    assert np.max(np.abs(profile[inner] / expected - 1)) < 3e-3
    ratio = square_root_mobility(lambda w: saturated_current(w, local_mu), V) / local_mu(V)
    ratio_lin = linear_mobility(V, gamma) / local_mu(V)
    assert abs(ratio / (1 + gamma / 2) - 1) < 2e-3
    assert abs(ratio_lin / (1 + gamma) - 1) < 3e-3    # small but finite drain bias
    print(f"{gamma:5.1f} | {ratio:.4f} | {1 + gamma / 2:.4f} | {ratio_lin:.4f}")


# Alternative model: the whole channel has the mobility set by the gate
def gatewide_current(v):
    return saturated_current(v, lambda u: mobility(v) + 0 * u)


gatewide = square_root_mobility(gatewide_current, V) / mobility(V)
assert abs(gatewide / (1 + GAMMA / 2) ** 2 - 1) < 2e-3
print(f"gate-wide mobility, gamma 0.4: ratio = {gatewide:.4f}")


# Mobility that is not a power law: general relation to the channel mean
HALF_V = 4.0


def saturating_mu(u):
    return MU_REF * u / (u + HALF_V)


mean_general = 2 / V**2 * quad(lambda u: u * saturating_mu(u), 0, V)[0]
sat_general = square_root_mobility(lambda w: saturated_current(w, saturating_mu), V)
ratio_general = sat_general / saturating_mu(V)
local_exponent = HALF_V / (V + HALF_V)
assert abs(ratio_general / (saturating_mu(V) / mean_general) - 1) < 2e-3
assert abs(ratio_general - (1 + local_exponent / 2)) > 0.02
print(f"mu = 10 u/(u+{HALF_V:.0f} V), at u = 10 V: mu_source = {saturating_mu(V):.3f} cm2/Vs")
print(f"  mean = {mean_general:.3f}, mu_sat = {sat_general:.3f} cm2/Vs, ratio = {ratio_general:.4f}")
print(f"  local exponent = {local_exponent:.4f}, its guess of ratio = {1 + local_exponent / 2:.4f}")

# Worked example
current, profile = solve_channel(V, 0.0, mobility)
gm = derivative(saturated_current, V)
mu_sat = square_root_mobility(saturated_current, V)
mu_mean = 2 * LENGTH * current / (WIDTH * CAP * V**2)
mu_from_gm = LENGTH * gm / (WIDTH * CAP * V)
assert abs(mu_from_gm / mobility(V) - 1) < 2e-3
u_half = profile[len(profile) // 2]
print(f"Example: W = {WIDTH * 1e4:.0f} um, L = {LENGTH * 1e4:.0f} um, SiO2 = {OXIDE_NM:.0f} nm, eps = {EPS_OXIDE}")
print(f"C = {CAP * 1e9:.2f} nF/cm2, V_T = {V_T:.1f} V, V_D = {V_DRAIN:.0f} V, gamma = {GAMMA}")
print(f"V_G = {V + V_T:.0f} V: I = {current * 1e6:.2f} uA, g_m = {gm * 1e6:.2f} uA/V")
print(f"mid-channel: overdrive = {u_half:.2f} V, mobility = {mobility(u_half):.2f} cm2/Vs")
print(f"source-end mobility = {mobility(V):.2f}, from g_m = {mu_from_gm:.2f} cm2/Vs")
print(f"channel-mean mobility = {mu_mean:.2f} cm2/Vs")
print(f"square-root mobility = {mu_sat:.2f} cm2/Vs")
print(f"linear-method mobility = {linear_mobility(V, GAMMA):.2f} cm2/Vs")
tangent_threshold = V_T + V - 2 * current / gm
assert abs(tangent_threshold - (V_T + GAMMA * V / (GAMMA + 2))) < 0.01
print(f"threshold from tangent at V_G = 11 V: {tangent_threshold:.3f} V")

# Straight-line fit and recovery of the true parameters
overdrives = np.linspace(5, 15, 11)
gate = overdrives + V_T
currents = np.array([saturated_current(v) for v in overdrives])
slope_fit, offset_fit = np.polyfit(gate, np.sqrt(currents), 1)
r_squared = np.corrcoef(gate, np.sqrt(currents))[0, 1] ** 2
mu_fit = 2 * LENGTH / (WIDTH * CAP) * slope_fit**2
print(f"line fit, V_G = {gate[0]:.0f} to {gate[-1]:.0f} V: R^2 = {r_squared:.5f}")
print(f"  mobility = {mu_fit:.2f} cm2/Vs, threshold = {-offset_fit / slope_fit:.3f} V")
gms = np.array([derivative(saturated_current, v) for v in overdrives])
a, b = np.polyfit(gate, currents / gms, 1)
gamma_found, threshold_found = 1 / a - 2, -b / a
mu_corrected = mu_sat / (1 + gamma_found / 2)
assert r_squared > 0.99
assert abs(gamma_found - GAMMA) < 2e-3 and abs(threshold_found - V_T) < 5e-3
assert abs(mu_corrected / mobility(V) - 1) < 3e-3
print(f"I/g_m line: slope = {a:.4f}, gamma = {gamma_found:.3f}, V_T = {threshold_found:.3f} V")
print(f"  corrected mobility at V_G = 11 V = {mu_corrected:.2f} cm2/Vs")

# Sizes of neglected effects; material inputs are rough typical values
print("Neglected effects (rough inputs):")
contact_ohm_cm = 10.0
source_resistance = contact_ohm_cm / WIDTH


def ideal_current(v):
    return WIDTH * CAP * mobility(v) * v**2 / (LENGTH * (GAMMA + 2))


def contact_current(v):
    return brentq(lambda i: i - ideal_current(v - i * source_resistance),
                  0, 0.9 * v / source_resistance, xtol=1e-17, rtol=1e-13)


ideal_sat = square_root_mobility(ideal_current, V)
contact_change = square_root_mobility(contact_current, V) / ideal_sat - 1
print(f"source contact {contact_ohm_cm:.0f} ohm cm = {source_resistance:.0f} ohm: mu_sat {100 * contact_change:+.2f} %")

turn_on = 0.1


def soft_current(v):
    def integrand(u):
        q = turn_on * np.logaddexp(0, u / turn_on)
        return q * mobility(q)
    parts = (v - V_DRAIN, -1.0, 0.0, 1.0, v)
    total = sum(quad(integrand, lo, hi, epsabs=1e-12, epsrel=1e-11)[0]
                for lo, hi in zip(parts[:-1], parts[1:]))
    return WIDTH * CAP / LENGTH * total


soft_change = square_root_mobility(soft_current, V) / ideal_sat - 1
print(f"gradual charge turn-on, width {turn_on} V: mu_sat {100 * soft_change:+.3f} %")

film_nm, eps_film, depth_nm = 30.0, 10.0, 3.0
screening_nm = np.sqrt(eps_film / EPS_OXIDE * film_nm * OXIDE_NM)
shortening = 3 * screening_nm / (LENGTH * 1e7)
length_change = 1 / (1 - shortening) - 1
print(f"film {film_nm:.0f} nm, eps {eps_film:.0f}: screening length = {screening_nm:.0f} nm")
print(f"  channel shorter by 3 such lengths: mu_sat {100 * length_change:+.2f} %")
cap_change = 1 / (1 + depth_nm * EPS_OXIDE / (eps_film * OXIDE_NM)) - 1
print(f"charge {depth_nm:.0f} nm deep in film: capacitance {100 * cap_change:+.2f} %")

v_top, i_top = overdrives[-1], currents[-1]
density = CAP * v_top / const.e          # cm^-2
mass_ratio = 0.34
filling = np.pi * const.hbar**2 * density * 1e4 / (mass_ratio * const.m_e) / const.e
thermal = const.k * TEMPERATURE / const.e
print(f"V_G = 16 V: sheet density = {density:.2e} cm^-2")
print(f"  band filling (one subband, mass {mass_ratio}) = {1e3 * filling:.1f} meV, kT = {1e3 * thermal:.1f} meV")

v_saturation = 1e7
u_fast = current / (WIDTH * CAP * v_saturation)
fast_share = (u_fast / V) ** (GAMMA + 2)
print(f"velocity reaches 1e7 cm/s at u = {1e3 * u_fast:.1f} mV, length share {fast_share:.1e}")

field = gate[-1] / (OXIDE_NM * 1e-9)     # V/m
barrier_ev, tunnel_mass = 3.0, 0.4
barrier = barrier_ev * const.e
fn_b = 4 * np.sqrt(2 * tunnel_mass * const.m_e) * barrier**1.5 / (3 * const.e * const.hbar)
fn_a = const.e**3 / (8 * np.pi * const.h * barrier * tunnel_mass)
leak = fn_a * field**2 * np.exp(-fn_b / field) * WIDTH * LENGTH * 1e-4
print(f"oxide field at V_G = 16 V: {field * 1e-8:.2f} MV/cm (breakdown roughly 10)")
print(f"  tunnel leakage, barrier {barrier_ev:.0f} eV, mass {tunnel_mass}: {leak:.0e} A")

power = i_top * V_DRAIN
area = WIDTH * LENGTH * 1e-4             # m^2
radius = np.sqrt(area / np.pi)
oxide_heat = OXIDE_NM * 1e-9 / (1.4 * area)
rise_silicon = power * (1 / (4 * 100.0 * radius) + oxide_heat)
rise_glass = power * (1 / (4 * 1.1 * radius) + oxide_heat)
activation_ev = 0.03
heat_change = activation_ev / (thermal * TEMPERATURE) * rise_silicon
print(f"heating at V_G = 16 V: I = {i_top * 1e6:.1f} uA, power = {power * 1e3:.2f} mW")
print(f"  rise on silicon = {rise_silicon:.2f} K, on glass = {rise_glass:.0f} K")
print(f"  mobility on silicon, activation {activation_ev} eV: {100 * heat_change:+.2f} %")

sizes = [contact_change, soft_change, length_change, cap_change, heat_change]
assert max(abs(size) for size in sizes) < GAMMA / 4
assert leak < 1e-6 * current and fast_share < 1e-3
print("verified")
```

Running it gives:

```
gamma | mu_sat/mu_source solved | 1+gamma/2 | linear-method ratio
 -0.3 | 0.8501 | 0.8500 | 0.7002
  0.0 | 1.0000 | 1.0000 | 1.0000
  0.4 | 1.1998 | 1.2000 | 1.3994
  1.0 | 1.4994 | 1.5000 | 1.9980
gate-wide mobility, gamma 0.4: ratio = 1.4400
mu = 10 u/(u+4 V), at u = 10 V: mu_source = 7.143 cm2/Vs
  mean = 6.009, mu_sat = 8.488 cm2/Vs, ratio = 1.1884
  local exponent = 0.2857, its guess of ratio = 1.1429
Example: W = 100 um, L = 20 um, SiO2 = 100 nm, eps = 3.9
C = 34.53 nF/cm2, V_T = 1.0 V, V_D = 20 V, gamma = 0.4
V_G = 11 V: I = 71.93 uA, g_m = 17.26 uA/V
mid-channel: overdrive = 7.49 V, mobility = 8.91 cm2/Vs
source-end mobility = 10.00, from g_m = 10.00 cm2/Vs
channel-mean mobility = 8.33 cm2/Vs
square-root mobility = 12.00 cm2/Vs
linear-method mobility = 13.99 cm2/Vs
threshold from tangent at V_G = 11 V: 2.667 V
line fit, V_G = 6 to 16 V: R^2 = 0.99916
  mobility = 11.88 cm2/Vs, threshold = 2.522 V
I/g_m line: slope = 0.4167, gamma = 0.400, V_T = 1.000 V
  corrected mobility at V_G = 11 V = 10.00 cm2/Vs
Neglected effects (rough inputs):
source contact 10 ohm cm = 1000 ohm: mu_sat -3.61 %
gradual charge turn-on, width 0.1 V: mu_sat -0.007 %
film 30 nm, eps 10: screening length = 88 nm
  channel shorter by 3 such lengths: mu_sat +1.33 %
charge 3 nm deep in film: capacitance -1.16 %
V_G = 16 V: sheet density = 3.23e+12 cm^-2
  band filling (one subband, mass 0.34) = 22.8 meV, kT = 25.9 meV
velocity reaches 1e7 cm/s at u = 20.8 mV, length share 3.7e-07
oxide field at V_G = 16 V: 1.60 MV/cm (breakdown roughly 10)
  tunnel leakage, barrier 3 eV, mass 0.4: 8e-60 A
heating at V_G = 16 V: I = 190.3 uA, power = 3.81 mW
  rise on silicon = 0.51 K, on glass = 34 K
  mobility on silicon, activation 0.03 eV: +0.20 %
verified
```
